# A Large Kohn-Sham Gap Does Not Certify a Thermally Stable Precursor: test program

```python
# Result under test: a larger Kohn-Sham gap does not imply a larger thermal barrier.
# Gap = LUMO energy minus HOMO energy at fixed nuclei.
# The transition-state-theory rate, which leaves out tunnelling, is
# k = (kT/h) exp(-dG/kT), dG = G(saddle) - G(reactant).
# Test molecule: HCOOH -> H2 + CO2, a four-centre hydride transfer.
# Control: carbon monosulfide, whose only decomposition is bond breaking.
# Internal units are atomic units; printed energies are eV, lengths angstrom.
import os
for variable in ('OMP_NUM_THREADS', 'OPENBLAS_NUM_THREADS', 'MKL_NUM_THREADS'):
    os.environ[variable] = '1'
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf, dft, mp, lib
from pyscf.hessian import rhf as rhf_hessian

lib.num_threads(1)
EV = const.physical_constants['Hartree energy in eV'][0]
ANG = const.physical_constants['Bohr radius'][0] * 1e10
KB = const.k / const.physical_constants['Hartree energy'][0]
AMU = const.atomic_mass / const.m_e
SECOND = 1 / const.physical_constants['atomic unit of time'][0]
CORE = {'C': 1, 'O': 1, 'S': 5, 'H': 0}


def molecule(symbols, x, basis='3-21g', spin=0):
    atoms = [(s, tuple(r)) for s, r in zip(symbols, np.reshape(x, (-1, 3)))]
    return gto.M(atom=atoms, unit='Bohr', basis=basis, spin=spin, verbose=0)


def run_hf(symbols, x, dm=None):
    mf = scf.RHF(molecule(symbols, x))
    mf.conv_tol = 1e-9
    mf.kernel(dm0=dm)
    assert mf.converged
    return mf


def get_hessian(symbols, x):
    h = rhf_hessian.Hessian(run_hf(symbols, x)).kernel()
    h = h.transpose(0, 2, 1, 3).reshape(x.size, x.size)
    return (h + h.T) / 2


def projector(x, mass):
    # Removes overall translation and rotation in mass-weighted coordinates.
    r = x.reshape(-1, 3)
    r = r - mass @ r / mass.sum()
    root = np.sqrt(mass)[:, None]
    rigid = [(root * axis).ravel() for axis in np.eye(3)]
    rigid += [(root * np.cross(axis, r)).ravel() for axis in np.eye(3)]
    q = np.linalg.qr(np.array(rigid).T)[0]
    return np.eye(x.size) - q @ q.T


def distance(x, i, j):
    r = x.reshape(-1, 3)
    return np.linalg.norm(r[i] - r[j]) * ANG


def walk(symbols, x, hess, saddle=False, stop=None, limit=50):
    # Rational-function steps; the lowest mode is climbed if saddle is True.
    dm = old_x = old_g = None
    for _ in range(limit):
        mf = run_hf(symbols, x, dm)
        dm = mf.make_rdm1()
        g = mf.nuc_grad_method().kernel().ravel()
        if old_x is not None:
            s = x - old_x
            r = g - old_g - hess @ s
            ss, rr, rs = s @ s, r @ r, r @ s
            if rr > 1e-16:
                phi = rs**2 / (rr * ss)
                sym = (np.outer(r, s) + np.outer(s, r)) / ss
                sym -= rs * np.outer(s, s) / ss**2
                hess = hess + rs * np.outer(r, r) / (rr * ss) + (1 - phi) * sym
        done = stop(x) if stop else np.abs(g).max() < 3e-4
        if done:
            return x, mf.e_tot
        p = projector(x, np.ones(len(symbols)))
        w, v = np.linalg.eigh(p @ hess @ p + 10 * (np.eye(x.size) - p))
        gm = v.T @ g
        step = np.zeros(x.size)
        first = 1 if saddle else 0
        if saddle:
            shift = (w[0] + np.sqrt(w[0]**2 + 4 * gm[0]**2)) / 2
            step[0] = -gm[0] / min(w[0] - shift, -1e-3)
        wr, gr = w[first:], gm[first:]
        augmented = np.diag(np.append(wr, 0.0))
        augmented[-1, :-1] = augmented[:-1, -1] = gr
        shift = np.linalg.eigvalsh(augmented)[0]
        step[first:] = -gr / np.maximum(wr - shift, 1e-3)
        step *= min(1.0, 0.3 / np.linalg.norm(step))
        old_x, old_g = x, g
        x = x + v @ step
    raise AssertionError('geometry walk did not finish')


def normal_modes(symbols, x, hess):
    mass = molecule(symbols, x).atom_mass_list(isotope_avg=True) * AMU
    root = np.repeat(np.sqrt(mass), 3)
    p = projector(x, mass)
    weighted = p @ (hess / np.outer(root, root)) @ p
    w2, v = np.linalg.eigh(weighted + (np.eye(x.size) - p))
    w2 = w2[:x.size - 6]
    mode = v[:, 0] / root
    r = x.reshape(-1, 3)
    r = r - mass @ r / mass.sum()
    inertia = np.eye(3) * (mass @ (r**2).sum(1)) - (r.T * mass) @ r
    freq = np.sign(w2) * np.sqrt(np.abs(w2))
    return freq, mode / np.linalg.norm(mode), np.linalg.det(inertia)


def vib_free_energy(freq, t):
    return np.sum(freq / 2 + KB * t * np.log(-np.expm1(-freq / (KB * t))))


def rotor_q(det_inertia, t):
    return np.sqrt(8 * np.pi * det_inertia) * (KB * t)**1.5


def thermal_g(freq, det_inertia, t):
    real = freq[freq > 0]
    return vib_free_energy(real, t) - KB * t * np.log(rotor_q(det_inertia, t))


def single_points(symbols, x, spin=0):
    mol = molecule(symbols, x, '6-31g*', spin)
    mf = (scf.UHF(mol) if spin else scf.RHF(mol)).run()
    frozen = sum(CORE[s] for s in symbols)
    pt = (mp.UMP2 if spin else mp.MP2)(mf, frozen=frozen).run()
    ks = dft.UKS(mol) if spin else dft.RKS(mol)
    ks.xc = 'PBE'
    ks.grids.level = 1
    ks.kernel(dm0=mf.make_rdm1())
    if not ks.converged:
        ks = ks.newton()
        ks.kernel()
    assert mf.converged and ks.converged
    energy = {'MP2': pt.e_tot, 'PBE': ks.e_tot, 'HF': mf.e_tot}
    if spin:
        return energy, None
    n = mol.nelectron // 2
    gap = {'PBE': ks.mo_energy[n] - ks.mo_energy[n - 1],
           'HF': mf.mo_energy[n] - mf.mo_energy[n - 1]}
    return energy, gap


# Orbital response: formula against diagonalization of a varied matrix.
levels = np.array([-3.0, -2.0, -1.0, 1.5, 2.5, 4.0])
w_mat = np.random.default_rng(4).normal(size=(6, 6))
w_mat = (w_mat + w_mat.T) / 2


def band_energy(q):
    return 2 * np.linalg.eigvalsh(np.diag(levels) + q * w_mat)[:3].sum()


dq = 1e-3
curv_num = (band_energy(dq) + band_energy(-dq) - 2 * band_energy(0)) / dq**2
curv_formula = -4 * np.sum(w_mat[:3, 3:]**2 / (levels[None, 3:] - levels[:3, None]))
assert abs(curv_num / curv_formula - 1) < 1e-3

# Thermal flux: phase-space quadrature against the harmonic rate.
# Tolerance covers anharmonic corrections of order 1/(beta * barrier).
beta, k_well, k_saddle = 30.0, 2.0, 5.0
gx, gy = np.linspace(-2.5, 0, 501), np.linspace(-3, 3, 501)
stiff = k_well + (k_saddle - k_well) * (1 - gx**2)**2
pot = (gx**2 - 1)[:, None]**2 + stiff[:, None] * gy[None, :]**2 / 2
boltz = np.exp(-beta * pot)
flux = boltz[-1].sum() / np.sqrt(2 * np.pi * beta) / (boltz.sum() * (gx[1] - gx[0]))
q_ratio = (1 / (beta * np.sqrt(k_saddle))) * beta**2 * np.sqrt(8.0 * k_well)
rate_formula = q_ratio * np.exp(-beta) / (2 * np.pi * beta)
assert abs(flux / rate_formula - 1) < 0.03

# Partition functions: explicit level sums against closed forms.
T = 500.0
omega = 0.002
vib_sum = np.exp(-(np.arange(400) + 0.5) * omega / (KB * T)).sum()
assert abs(-KB * T * np.log(vib_sum) - vib_free_energy(np.array([omega]), T)) < 1e-10
i_perp, i_axis = 2.0e5, 8.0e4
rot_sum = 0.0
for j in range(150):
    kk = np.arange(-j, j + 1)
    e_rot = j * (j + 1) / (2 * i_perp) + kk**2 * (1 / i_axis - 1 / i_perp) / 2
    rot_sum += (2 * j + 1) * np.exp(-e_rot / (KB * T)).sum()
assert abs(rot_sum / rotor_q(i_perp**2 * i_axis, T) - 1) < 0.01

# Starting structures in angstrom: C, hydroxyl O, carbonyl O, H on O, H on C.
acid = ['C', 'O', 'O', 'H', 'H']
guess_min = np.array([[0, 0, 0], [1.34, 0, 0], [-0.688, 0.983, 0],
                      [1.624, 0.928, 0], [-0.373, -1.024, 0]]).ravel() / ANG
guess_ts = np.array([[0, 0, 0], [1.27, 0, 0], [-0.958, -0.671, 0],
                     [1.451, 1.267, 0], [0.464, 1.427, 0]]).ravel() / ANG
x_min, _ = walk(acid, guess_min, get_hessian(acid, guess_min))
f_min, _, i_min = normal_modes(acid, x_min, get_hessian(acid, x_min))
x_ts, e_ts = walk(acid, guess_ts, get_hessian(acid, guess_ts), saddle=True)
h_ts = get_hessian(acid, x_ts)
f_ts, mode, i_ts = normal_modes(acid, x_ts, h_ts)
assert np.all(f_min > 0) and np.sum(f_ts < 0) == 1
if distance(x_ts + 0.1 * mode, 0, 4) < distance(x_ts, 0, 4):
    mode = -mode

# Saddle curvature from energies alone; tolerance covers quartic terms.
d = 0.04
e_side = [run_hf(acid, x_ts + s * d * mode).e_tot for s in (-1, 1)]
fd_curvature = (sum(e_side) - 2 * e_ts) / d**2
an_curvature = mode @ h_ts @ mode
assert an_curvature < 0 and abs(fd_curvature / an_curvature - 1) < 0.05

# Downhill runs identify the bonds on the two sides of the saddle.
x_back, e_back = walk(acid, x_ts - 0.4 * mode, h_ts, stop=lambda x:
                      distance(x, 0, 4) < 1.25 and distance(x, 1, 3) < 1.10)
x_forward, e_forward = walk(acid, x_ts + 0.4 * mode, h_ts, stop=lambda x:
                            distance(x, 0, 4) > 1.8 and distance(x, 3, 4) < 0.85)
assert e_back < e_ts and e_forward < e_ts

e_min, gap = single_points(acid, x_min)
e_saddle, gap_ts = single_points(acid, x_ts)
barrier = {m: e_saddle[m] - e_min[m] for m in e_min}
zpe = f_ts[f_ts > 0].sum() / 2 - f_min.sum() / 2


def correction(t):
    return thermal_g(f_ts, i_ts, t) - thermal_g(f_min, i_min, t)


def half_life(dg, t):
    return np.log(2) * 2 * np.pi / (KB * t) * np.exp(dg / (KB * t)) / SECOND


dg = {m: barrier[m] + correction(T) for m in barrier}
t_one = brentq(lambda t: np.log(half_life(barrier['MP2'] + correction(t), t)), 150, 5000)


# Control: bond length and zero-point energy, then separated triplet atoms.
def cs_energy(r):
    mf = scf.RHF(molecule(['C', 'S'], [0, 0, 0, 0, 0, r], '6-31g*'))
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mf.e_tot


r_cs = minimize_scalar(cs_energy, bounds=(2.6, 3.3), method='bounded',
                       options={'xatol': 1e-3}).x
dr = 0.03
k_cs = (cs_energy(r_cs + dr) + cs_energy(r_cs - dr) - 2 * cs_energy(r_cs)) / dr**2
m_c, m_s = molecule(['C', 'S'], [0, 0, 0, 0, 0, r_cs]).atom_mass_list(True) * AMU
zpe_cs = np.sqrt(k_cs * (m_c + m_s) / (m_c * m_s)) / 2
e_cs, gap_cs = single_points(['C', 'S'], [0, 0, 0, 0, 0, r_cs])
e_c, _ = single_points(['C'], [0, 0, 0], spin=2)
e_s, _ = single_points(['S'], [0, 0, 0], spin=2)
bond = {m: e_c[m] + e_s[m] - e_cs[m] - zpe_cs for m in e_cs}

# The larger PBE gap belongs to the molecule that is far easier to decompose.
assert gap['PBE'] > gap_cs['PBE']
for method in ('MP2', 'PBE'):
    assert bond[method] - (barrier[method] + zpe) > 2 / EV
# The gap stays open at the saddle and exceeds the barrier.
assert gap_ts['PBE'] > barrier['PBE'] > 0
# Changing the orbital theory moves the gap far more than the barrier.
gap_shift = gap['HF'] - gap['PBE']
barrier_shift = barrier['HF'] - barrier['PBE']
assert gap_shift > 3 * abs(barrier_shift)

print(f'Temperature: {T:.0f} K; kT: {KB * T * EV:.5f} eV')
print(f'Response test, numerical and formula: {curv_num:.5f}, {curv_formula:.5f} a.u.')
print(f'Flux test, quadrature/harmonic rate: {flux / rate_formula:.4f}')
print(f'Saddle curvature, energies and Hessian: {fd_curvature:.5f}, {an_curvature:.5f} a.u.')
for label, i, j in (('C-O hydroxyl', 0, 1), ('C-O carbonyl', 0, 2),
                    ('O-H', 1, 3), ('C-H', 0, 4), ('H-H', 3, 4)):
    print(f'HCOOH {label}, minimum and saddle: '
          f'{distance(x_min, i, j):.3f}, {distance(x_ts, i, j):.3f} angstrom')
print(f'Backward run, C-H and O-H: {distance(x_back, 0, 4):.3f}, '
      f'{distance(x_back, 1, 3):.3f} angstrom')
print(f'Forward run, C-H and H-H: {distance(x_forward, 0, 4):.3f}, '
      f'{distance(x_forward, 3, 4):.3f} angstrom')
for method in ('PBE', 'HF'):
    print(f'HCOOH {method} gap, minimum and saddle: '
          f'{gap[method] * EV:.3f}, {gap_ts[method] * EV:.3f} eV')
for method in ('MP2', 'PBE', 'HF'):
    print(f'HCOOH {method} electronic barrier: {barrier[method] * EV:.3f} eV')
    print(f'HCOOH {method} barrier with zero-point energy: '
          f'{(barrier[method] + zpe) * EV:.3f} eV')
    print(f'HCOOH {method} free-energy barrier: {dg[method] * EV:.3f} eV')
print(f'HCOOH zero-point change: {zpe * EV:.3f} eV')
print(f'HCOOH total thermal correction: {correction(T) * EV:.3f} eV')
print(f'HCOOH imaginary-mode quantum: {-f_ts[0] * EV:.4f} eV')
print(f'HCOOH Wigner factor: {1 + (f_ts[0] / (KB * T))**2 / 24:.2f}')
for method in ('MP2', 'PBE'):
    print(f'HCOOH half-life from {method} barrier: {half_life(dg[method], T):.3e} s')
print(f'HCOOH half-life if PBE gap were the barrier: {half_life(gap["PBE"], T):.3e} s')
print(f'HCOOH temperature for 1 s half-life, MP2: {t_one:.0f} K')
print(f'HCOOH HF minus PBE gap: {gap_shift * EV:.3f} eV')
print(f'HCOOH HF minus PBE barrier: {barrier_shift * EV:.3f} eV')
print(f'CS bond length: {r_cs * ANG:.3f} angstrom; zero-point energy: {zpe_cs * EV:.3f} eV')
print(f'CS gap, PBE and HF: {gap_cs["PBE"] * EV:.3f}, {gap_cs["HF"] * EV:.3f} eV')
for method in ('MP2', 'PBE'):
    print(f'CS {method} dissociation energy with zero-point energy: '
          f'{bond[method] * EV:.3f} eV')
print(f'Rate factor for a 0.1 eV barrier change: {np.exp(0.1 / EV / (KB * T)):.2f}')
print('success')
```

Printed output:

```
Temperature: 500 K; kT: 0.04309 eV
Response test, numerical and formula: -3.35956, -3.35955 a.u.
Flux test, quadrature/harmonic rate: 1.0056
Saddle curvature, energies and Hessian: -0.36027, -0.36101 a.u.
HCOOH C-O hydroxyl, minimum and saddle: 1.351, 1.266 angstrom
HCOOH C-O carbonyl, minimum and saddle: 1.198, 1.144 angstrom
HCOOH O-H, minimum and saddle: 0.970, 1.230 angstrom
HCOOH C-H, minimum and saddle: 1.074, 1.655 angstrom
HCOOH H-H, minimum and saddle: 2.824, 1.123 angstrom
Backward run, C-H and O-H: 1.143, 0.942 angstrom
Forward run, C-H and H-H: 1.840, 0.783 angstrom
HCOOH PBE gap, minimum and saddle: 5.551, 4.138 eV
HCOOH HF gap, minimum and saddle: 17.582, 13.978 eV
HCOOH MP2 electronic barrier: 3.676 eV
HCOOH MP2 barrier with zero-point energy: 3.347 eV
HCOOH MP2 free-energy barrier: 3.344 eV
HCOOH PBE electronic barrier: 3.090 eV
HCOOH PBE barrier with zero-point energy: 2.761 eV
HCOOH PBE free-energy barrier: 2.757 eV
HCOOH HF electronic barrier: 4.381 eV
HCOOH HF barrier with zero-point energy: 4.052 eV
HCOOH HF free-energy barrier: 4.048 eV
HCOOH zero-point change: -0.329 eV
HCOOH total thermal correction: -0.333 eV
HCOOH imaginary-mode quantum: 0.3627 eV
HCOOH Wigner factor: 3.95
HCOOH half-life from MP2 barrier: 3.346e+20 s
HCOOH half-life from PBE barrier: 4.134e+14 s
HCOOH half-life if PBE gap were the barrier: 6.015e+42 s
HCOOH temperature for 1 s half-life, MP2: 1231 K
HCOOH HF minus PBE gap: 12.030 eV
HCOOH HF minus PBE barrier: 1.291 eV
CS bond length: 1.519 angstrom; zero-point energy: 0.089 eV
CS gap, PBE and HF: 4.057, 14.664 eV
CS MP2 dissociation energy with zero-point energy: 6.849 eV
CS PBE dissociation energy with zero-point energy: 7.515 eV
Rate factor for a 0.1 eV barrier change: 10.18
success
```
